# What fractal islands say about terrace and edge diffusion: a numerical check

```python
"""
Result under test: at low coverage, large fractal islands need terrace atoms
that travel to the island by diffusion and then relax too slowly along its edge.
Immobile atoms give only tiny clusters (except near the percolation coverage).

Symbols: triangular lattice with spacing a and site area Omega = sqrt(3) a^2/2;
R = island radius, L = capture-zone radius, theta = coverage,
h = total terrace hop rate, f = flux in monolayers per second, N = island atoms,
Rg = radius of gyration, d = fractal dimension defined by N ~ Rg^d.
"""
import math
import random
import numpy as np
from scipy import constants, ndimage
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

random.seed(12)
rng = np.random.default_rng(12)
KB = constants.k / constants.e          # eV per kelvin
DIRECTIONS = [(1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]
TRIANGULAR = np.array([[0, 1, 1], [1, 1, 1], [1, 1, 0]])

# ---------- parameters of the worked example (angstrom, eV, K, s) ----------
a = 2.8
zone_radius = 150.0
coverage = 0.10
flux = 0.002
temperature = 150.0
terrace_barrier = 0.15
edge_barrier = 0.50
attempt_rate = 1.0e13
detach_barrier = 0.80
extra_corner_barrier = 0.10
barrier_error = 0.05
observation_time = 600.0

site_area = math.sqrt(3) / 2 * a**2
island_radius = zone_radius * math.sqrt(coverage)
island_atoms = round(coverage * math.pi * zone_radius**2 / site_area)
deposition_time = coverage / flux
arrival_rate = flux * math.pi * (zone_radius**2 - island_radius**2) / site_area


# ---------- immobile atoms: random site occupation ----------
def random_cluster_sizes(width, theta):
    labels, _ = ndimage.label(rng.random((width, width)) < theta,
                              structure=TRIANGULAR)
    return np.bincount(labels.ravel())[1:].astype(float)


def size_bounds(theta):
    return 1 + 6 * theta, (1 + theta) / (1 - 5 * theta)


immobile_size = {}
for theta in (0.05, 0.10):
    sizes = random_cluster_sizes(1000, theta)
    immobile_size[theta] = np.sum(sizes**2) / np.sum(sizes)
    low, high = size_bounds(theta)
    assert low < immobile_size[theta] < high

# the exception: at coverage 1/2 the largest random cluster is itself fractal
small_mass = np.mean([random_cluster_sizes(64, 0.5).max() for _ in range(200)])
large_mass = np.mean([random_cluster_sizes(512, 0.5).max() for _ in range(30)])
percolation_dimension = math.log(large_mass / small_mass) / math.log(8)
assert abs(percolation_dimension - 91 / 48) < 0.08


# ---------- deposition with mobile terrace atoms and frozen edges ----------
def deposit(hop_to_flux, width=128, theta=0.10):
    """Area-weighted mean island size; atoms stop for good at first contact."""
    total = width * width
    neighbours = [[((j + dj) % width) * width + (i + di) % width
                   for di, dj in DIRECTIONS]
                  for j in range(width) for i in range(width)]
    occupied = bytearray(total)
    mobile = []
    landed = 0
    target = round(theta * total)
    while landed < target:
        if random.random() * (total + hop_to_flux * len(mobile)) < total:
            site = int(random.random() * total)
            if occupied[site]:
                continue
            landed += 1
        else:
            k = int(random.random() * len(mobile))
            old = mobile[k]
            site = neighbours[old][int(random.random() * 6)]
            occupied[old] = 0
            mobile[k] = mobile[-1]
            mobile.pop()
        occupied[site] = 1
        touching = [q for q in neighbours[site] if occupied[q]]
        if touching:
            for q in touching:
                if q in mobile:
                    mobile.remove(q)
        else:
            mobile.append(site)
    square_sum = 0
    for first in range(total):
        if occupied[first]:
            occupied[first] = 0
            stack, size = [first], 0
            while stack:
                site = stack.pop()
                size += 1
                for q in neighbours[site]:
                    if occupied[q]:
                        occupied[q] = 0
                        stack.append(q)
            square_sum += size * size
    return square_sum / target


mobility_ratios = [0.0, 1e3, 1e5, 1e7]
mobile_sizes = [deposit(ratio) for ratio in mobility_ratios]
assert all(x < y for x, y in zip(mobile_sizes, mobile_sizes[1:]))
assert mobile_sizes[-1] > 10 * mobile_sizes[0]


# ---------- mean number of terrace hops needed to reach the island ----------
def mean_hops_formula(R, L, spacing):
    bracket = L**4 * math.log(L / R) / (L**2 - R**2) - (3 * L**2 - R**2) / 4
    return 2 * bracket / spacing**2


def mean_hops_lattice(R, L):
    """Solve the hitting-time equations of the lattice walk, spacing 1."""
    half = int(1.2 * L) + 3
    axis = np.arange(-half, half + 1)
    i, j = np.meshgrid(axis, axis)
    r2 = i * i + j * j + i * j
    inside = r2 <= L * L
    terrace = inside & (r2 > R * R)
    count = int(terrace.sum())
    number = -np.ones(r2.shape, dtype=int)
    number[terrace] = np.arange(count)
    diagonal = np.full(count, 6.0)
    rows, columns = [], []
    for di, dj in DIRECTIONS:
        other = np.roll(number, (-dj, -di), axis=(0, 1))[terrace]
        allowed = np.roll(inside, (-dj, -di), axis=(0, 1))[terrace]
        diagonal -= ~allowed            # a hop out of the zone is refused
        linked = np.nonzero(other >= 0)[0]
        rows.append(linked)
        columns.append(other[linked])
    rows, columns = np.concatenate(rows), np.concatenate(columns)
    links = coo_matrix((np.ones(len(rows)), (rows, columns)),
                       shape=(count, count))
    hops = spsolve((diags(diagonal) - links).tocsc(), np.full(count, 6.0))
    return float(hops.mean())


test_L = 80.0
test_R = test_L * math.sqrt(coverage)
lattice_hops = mean_hops_lattice(test_R, test_L)
continuum_hops = mean_hops_formula(test_R, test_L, 1.0)
# the absorbing edge is uncertain by about half a lattice spacing
assert abs(lattice_hops / continuum_hops - 1) < 0.06


# ---------- growth of a small bump in the diffusion field ----------
def bump_gain_formula(mode, R, L):
    T = (L**(2 * mode) - R**(2 * mode)) / (L**(2 * mode) + R**(2 * mode))
    return mode * T - 1 - 2 * R**2 / (L**2 - R**2)


def bump_gain_numeric(mode, L, bump=1e-3):
    """Solve the field around a deformed island of mean radius 1."""
    phi = np.linspace(0, 2 * np.pi, 240, endpoint=False)
    r = 1 + bump * np.cos(mode * phi)
    slope = -bump * mode * np.sin(mode * phi)
    orders = [float(mode * k) for k in range(1, 5)]
    radial = [r**-k + r**k / L**(2 * k) for k in orders]
    columns = [np.ones_like(r)]
    columns += [g * np.cos(k * phi) for g, k in zip(radial, orders)]
    source = L**2 / 2 * np.log(r) - r**2 / 4
    weights = np.linalg.lstsq(np.array(columns).T, -source, rcond=None)[0][1:]
    n_r = L**2 / (2 * r) - r / 2
    n_phi = np.zeros_like(r)
    for c, g, k in zip(weights, radial, orders):
        n_r += c * k * (-r**(-k - 1) + r**(k - 1) / L**(2 * k)) * np.cos(k * phi)
        n_phi -= c * k * g * np.sin(k * phi)
    speed = n_r - n_phi * slope / r**2
    return 2 * np.mean(speed * np.cos(mode * phi)) / bump / np.mean(speed)


bump_gains = {}
for mode in (2, 3, 4, 6):
    bump_gains[mode] = bump_gain_formula(mode, island_radius, zone_radius)
    numeric = bump_gain_numeric(mode, zone_radius / island_radius)
    assert abs(numeric - bump_gains[mode]) < 2e-3

# ---------- growth of single islands, one atom at a time ----------
HALF = 160
WIDTH = 2 * HALF + 1
CENTRE = HALF * WIDTH + HALF
STEPS = [di + dj * WIDTH for di, dj in DIRECTIONS]
RADIUS2 = [i * i + j * j + i * j for j in range(-HALF, HALF + 1)
           for i in range(-HALF, HALF + 1)]
ROW = math.sqrt(3) / 2


def site_at(radius, angle):
    j = round(radius * math.sin(angle) / ROW)
    i = round(radius * math.cos(angle) - j / 2)
    return CENTRE + i + j * WIDTH


def position(site):
    j, i = divmod(site, WIDTH)
    return (i - HALF) + (j - HALF) / 2, (j - HALF) * ROW


def walk_to_island(contacts, reach):
    """Walk from far away; excursions outward return by the Poisson kernel."""
    start = reach + 3
    outer2 = (start + 8)**2
    site = site_at(start, 2 * math.pi * random.random())
    while not contacts[site]:
        site += STEPS[int(random.random() * 6)]
        if RADIUS2[site] > outer2:
            ratio = start / math.sqrt(RADIUS2[site])
            x, y = position(site)
            turn = math.tan(math.pi * (random.random() - 0.5))
            turn = 2 * math.atan((1 - ratio) / (1 + ratio) * turn)
            site = site_at(start, math.atan2(y, x) + turn)
    return site


def grow_island(atoms, edge_hops, by_diffusion=True):
    """contacts counts island neighbours; three or more bind an atom firmly."""
    filled = bytearray(WIDTH * WIDTH)
    contacts = bytearray(WIDTH * WIDTH)
    edge_sites = []
    order = []
    reach = 0.0
    site = CENTRE
    while True:
        filled[site] = 1
        order.append(site)
        reach = max(reach, math.sqrt(RADIUS2[site]))
        for step in STEPS:
            if not contacts[site + step] and not filled[site + step]:
                edge_sites.append(site + step)
            contacts[site + step] += 1
        if len(order) == atoms:
            return order, filled, contacts, reach
        if by_diffusion:
            site = walk_to_island(contacts, reach)
        else:
            k = int(random.random() * len(edge_sites))
            site = edge_sites[k]
            edge_sites[k] = edge_sites[-1]
            edge_sites.pop()
        for _ in range(edge_hops):
            if contacts[site] >= 3:
                break
            options = [site + step for step in STEPS
                       if contacts[site + step] and not filled[site + step]]
            if not options:
                break
            site = options[int(random.random() * len(options))]


def gyration_history(order):
    xy = np.array([position(site) for site in order])
    n = np.arange(1, len(order) + 1)
    mean_square = np.cumsum(np.sum(xy**2, axis=1)) / n
    centre = np.cumsum(xy, axis=0) / n[:, None]
    return np.sqrt(np.maximum(mean_square - np.sum(centre**2, axis=1), 0))


def shape_summary(group, first, last):
    """Effective dimension between two sizes; Rg against a disc at the last."""
    history = np.mean([gyration_history(island[0][:last]) for island in group],
                      axis=0)
    n = np.unique(np.geomspace(first, last, 12).round().astype(int))
    slope = np.polyfit(np.log(n), np.log(history[n - 1]), 1)[0]
    disc = math.sqrt(last * ROW / (2 * math.pi))
    return 1 / slope, history[-1] / disc, history[-1]


def share_inside_disc(group, atoms):
    """Share of the atoms that lie inside the disc of equal area."""
    shares = []
    for island in group:
        xy = np.array([position(site) for site in island[0][:atoms]])
        distance2 = np.sum((xy - xy.mean(axis=0))**2, axis=1)
        shares.append(np.mean(distance2 < atoms * ROW / math.pi))
    return float(np.mean(shares))


samples = 8
ample_hops = island_atoms // 3
few_hops = 20
islands = {hops: [grow_island(island_atoms, hops) for _ in range(samples)]
           for hops in (0, few_hops, ample_hops)}
shape = {hops: shape_summary(group, 100, island_atoms)
         for hops, group in islands.items()}
assert 1.55 < shape[0][0] < 1.88
assert abs(shape[ample_hops][0] - 2) < 0.12
assert shape[0][1] > shape[few_hops][1] > shape[ample_hops][1]
assert shape[ample_hops][1] < 1.15

# Equal arrival at all edge sites leaves a loose rim around a solid core.
# The rim distorts the dimension of small islands, so large ones decide.
large_atoms = 20000
equal_islands = [grow_island(large_atoms, 0, by_diffusion=False)
                 for _ in range(samples)]
equal_small = shape_summary(equal_islands, 100, island_atoms)
equal_large = shape_summary(equal_islands, large_atoms // 10, large_atoms)
rim_sizes = [100, island_atoms, large_atoms]
disc_shares = [share_inside_disc(equal_islands, n) for n in rim_sizes]
assert disc_shares[0] < disc_shares[1] < disc_shares[2]
assert abs(equal_large[0] - 2) < abs(equal_small[0] - 2)
assert abs(equal_large[0] - 2) < 0.12
assert equal_small[1] < 1.15

# ---------- screening: where do new walkers touch a fractal island? ----------
inner_edge = all_edge = inner_hits = all_hits = 0
for order, filled, contacts, reach in islands[0]:
    limit = gyration_history(order)[-1]**2
    edge = [s for s in range(WIDTH * WIDTH) if contacts[s] and not filled[s]]
    all_edge += len(edge)
    inner_edge += sum(RADIUS2[s] < limit for s in edge)
    hits = [walk_to_island(contacts, reach) for _ in range(300)]
    all_hits += len(hits)
    inner_hits += sum(RADIUS2[s] < limit for s in hits)
inner_edge_share = inner_edge / all_edge
inner_hit_share = inner_hits / all_hits
assert inner_hit_share < 0.5 * inner_edge_share

# ---------- hops needed to leave a straight row of the edge ----------
row_length = 20
walk_matrix = (np.eye(row_length - 1) - 0.5 * np.eye(row_length - 1, k=1)
               - 0.5 * np.eye(row_length - 1, k=-1))
exit_hops = np.linalg.solve(walk_matrix, np.ones(row_length - 1))
start_points = np.arange(1, row_length)
assert np.allclose(exit_hops, start_points * (row_length - start_points))


# ---------- rates and limiting temperatures of the example ----------
def thermal_rate(barrier, T):
    return attempt_rate * math.exp(-barrier / (KB * T))


def temperature_for_rate(barrier, rate):
    return barrier / (KB * math.log(attempt_rate / rate))


frozen_rate = 1 / deposition_time
compact_rate = arrival_rate * island_atoms / 3
frozen_T = temperature_for_rate(edge_barrier, frozen_rate)
compact_T = temperature_for_rate(edge_barrier, compact_rate)
for wanted, found in ((frozen_rate, frozen_T), (compact_rate, compact_T)):
    root = brentq(lambda T: math.log(thermal_rate(edge_barrier, T) / wanted),
                  50, 1000)
    assert abs(root - found) < 1e-6
assert temperature < frozen_T < compact_T

terrace_rate = thermal_rate(terrace_barrier, temperature)
edge_rate = thermal_rate(edge_barrier, temperature)
journey_hops = mean_hops_formula(island_radius, zone_radius, a)
coexisting = arrival_rate * journey_hops / terrace_rate
corner_T = temperature_for_rate(edge_barrier + extra_corner_barrier, compact_rate)
frozen_shift = temperature_for_rate(barrier_error, frozen_rate)
detachments = thermal_rate(detach_barrier, compact_T) * deposition_time

# ---------- printed numbers ----------
print(f"lattice spacing: {a:.1f} angstrom; site area: {site_area:.2f} angstrom^2")
print(f"capture-zone radius L: {zone_radius:.0f} angstrom")
print(f"coverage: {coverage:.2f}; flux: {flux:.3f} monolayer/s")
print(f"temperature: {temperature:.0f} K; attempt rate: {attempt_rate:.0e} /s")
print(f"terrace barrier: {terrace_barrier:.2f} eV; edge: {edge_barrier:.2f} eV")
print(f"radius of compact island R: {island_radius:.1f} angstrom")
print(f"atoms per island: {island_atoms}")
print(f"deposition time: {deposition_time:.0f} s")
print(f"arrivals per island: {arrival_rate:.1f} /s")
for theta in (0.05, 0.10):
    low, high = size_bounds(theta)
    print(f"immobile atoms, coverage {theta:.2f}: mean cluster size "
          f"{immobile_size[theta]:.3f} atoms, bounds {low:.3f} and {high:.3f}")
print(f"immobile atoms, coverage 0.50: dimension {percolation_dimension:.2f}")
for ratio, size in zip(mobility_ratios, mobile_sizes):
    print(f"h/f = {ratio:.0e}: mean island size {size:.1f} atoms")
print(f"hop test, L = {test_L:.0f} a, R = {test_R:.1f} a: lattice "
      f"{lattice_hops:.0f} hops, formula {continuum_hops:.0f} hops")
print(f"example: mean terrace hops to final compact island: {journey_hops:.0f}")
print(f"example: terrace hop rate: {terrace_rate:.2e} /s")
print(f"example: edge hop rate: {edge_rate:.2e} /s")
print(f"example: edge hops during deposition: {edge_rate*deposition_time:.2e}")
for mode, gain in bump_gains.items():
    print(f"bump mode {mode}: d ln(amplitude)/d ln(R) = {gain:.2f}")
print(f"simulated islands per case: {samples}")
for hops, (dimension, ratio, gyration) in shape.items():
    print(f"diffusive arrival, up to {hops} edge hops: d = {dimension:.2f}, "
          f"Rg/Rg(disc) = {ratio:.2f}, Rg = {gyration*a:.1f} angstrom")
print(f"equal arrival, 0 edge hops, 100 to {island_atoms} atoms: "
      f"d = {equal_small[0]:.2f}, Rg/Rg(disc) = {equal_small[1]:.2f}")
print(f"equal arrival, 0 edge hops, {large_atoms//10} to {large_atoms} atoms: "
      f"d = {equal_large[0]:.2f}, Rg/Rg(disc) = {equal_large[1]:.2f}")
for n, share in zip(rim_sizes, disc_shares):
    print(f"equal arrival, {n} atoms: {100*share:.1f} percent inside "
          f"equal-area disc")
print(f"main length: Rg of fractal grown alone = {shape[0][2]*a/10:.2f} nm")
print(f"edge sites inside Rg of fractal: {100*inner_edge_share:.1f} percent")
print(f"arrivals inside Rg of fractal: {100*inner_hit_share:.1f} percent")
print(f"row of {row_length} steps: most hops to leave {exit_hops.max():.0f}")
print(f"edge rate ample for compact growth: {compact_rate:.0f} /s")
print(f"edges frozen below: {frozen_T:.0f} K")
print(f"compact growth at fixed island spacing expected above: {compact_T:.0f} K")
print(f"neglected: mean share landing on islands {50*coverage:.1f} percent")
print(f"neglected: mean terrace atoms around final compact island {coexisting:.1e}")
print(f"neglected: such coexistences per island, roughly {coexisting*island_atoms:.2f}")
print(f"neglected: edge hops in {observation_time:.0f} s of observation "
      f"{edge_rate*observation_time:.2f}")
print(f"neglected: corner barrier +{extra_corner_barrier:.2f} eV moves compact "
      f"limit to {corner_T:.0f} K")
print(f"neglected: edge-barrier error {barrier_error:.2f} eV moves frozen "
      f"limit by {frozen_shift:.0f} K")
print(f"neglected: detachments per edge atom at compact limit, barrier "
      f"{detach_barrier:.2f} eV: {detachments:.2f}")
print("finished without a failed check")
```

Printed output:

```
lattice spacing: 2.8 angstrom; site area: 6.79 angstrom^2
capture-zone radius L: 150 angstrom
coverage: 0.10; flux: 0.002 monolayer/s
temperature: 150 K; attempt rate: 1e+13 /s
terrace barrier: 0.15 eV; edge: 0.50 eV
radius of compact island R: 47.4 angstrom
atoms per island: 1041
deposition time: 50 s
arrivals per island: 18.7 /s
immobile atoms, coverage 0.05: mean cluster size 1.351 atoms, bounds 1.300 and 1.400
immobile atoms, coverage 0.10: mean cluster size 1.846 atoms, bounds 1.600 and 2.200
immobile atoms, coverage 0.50: dimension 1.85
h/f = 0e+00: mean island size 1.8 atoms
h/f = 1e+03: mean island size 4.9 atoms
h/f = 1e+05: mean island size 18.9 atoms
h/f = 1e+07: mean island size 77.1 atoms
hop test, L = 80 a, R = 25.3 a: lattice 7237 hops, formula 7094 hops
example: mean terrace hops to final compact island: 3181
example: terrace hop rate: 9.12e+07 /s
example: edge hop rate: 1.59e-04 /s
example: edge hops during deposition: 7.94e-03
bump mode 2: d ln(amplitude)/d ln(R) = 0.74
bump mode 3: d ln(amplitude)/d ln(R) = 1.77
bump mode 4: d ln(amplitude)/d ln(R) = 2.78
bump mode 6: d ln(amplitude)/d ln(R) = 4.78
simulated islands per case: 8
diffusive arrival, up to 0 edge hops: d = 1.72, Rg/Rg(disc) = 2.41, Rg = 80.7 angstrom
diffusive arrival, up to 20 edge hops: d = 1.91, Rg/Rg(disc) = 1.11, Rg = 37.3 angstrom
diffusive arrival, up to 347 edge hops: d = 2.02, Rg/Rg(disc) = 1.01, Rg = 33.8 angstrom
equal arrival, 0 edge hops, 100 to 1041 atoms: d = 2.18, Rg/Rg(disc) = 1.07
equal arrival, 0 edge hops, 2000 to 20000 atoms: d = 2.06, Rg/Rg(disc) = 1.01
equal arrival, 100 atoms: 74.2 percent inside equal-area disc
equal arrival, 1041 atoms: 84.4 percent inside equal-area disc
equal arrival, 20000 atoms: 95.0 percent inside equal-area disc
main length: Rg of fractal grown alone = 8.07 nm
edge sites inside Rg of fractal: 54.4 percent
arrivals inside Rg of fractal: 5.1 percent
row of 20 steps: most hops to leave 100
edge rate ample for compact growth: 6503 /s
edges frozen below: 171 K
compact growth at fixed island spacing expected above: 274 K
neglected: mean share landing on islands 5.0 percent
neglected: mean terrace atoms around final compact island 6.5e-04
neglected: such coexistences per island, roughly 0.68
neglected: edge hops in 600 s of observation 0.10
neglected: corner barrier +0.10 eV moves compact limit to 329 K
neglected: edge-barrier error 0.05 eV moves frozen limit by 17 K
neglected: detachments per edge atom at compact limit, barrier 0.80 eV: 1.00
finished without a failed check
```
